**Numerical test of surface-phonon scattering in a rigid-ion film**

The program tests the result that the classical one-phonon scattering rate of a layer is proportional to its mean-square displacement $3T/(M\theta^2)$, where $T$ is temperature, $M$ the ion mass and $\theta$ the layer's Debye temperature, in Hartree units with $k_B=1$. It asserts agreement of the closed rate formula with a broadened golden-rule integral, and of the diffuse intensity with randomly displaced ions. Further assertions cover the Debye expansions, the Fermi-factor integral, and the film response against a numerical solution along reflected trajectories. For a six-layer spring slab, it asserts that softening the surface springs does not lower the scattering intensity at any sampled momentum transfer. With Debye temperatures of 300 K inside and 200 K in the single layer at each face of a 20-layer film, the model's film-to-bulk resistivity ratio is 1.116 at 400 K and 1.109 at 800 K, between the bounds 1.059 and 1.125. All four values neglect electron standing waves, which can change the weight of the surface layers. The first two also depend on the absolute scattering rate, for which the Born approximation is poor here, and the 800 K value omits multiphonon and anharmonic effects that matter at that temperature. In the spring slab the rate rises by a factor of about 1.27 with or without displacement correlations, while correlations lower the absolute rate by about 14 percent for the support springs chosen here, and by more for weaker supports.

## Numerical verification

```python
# Result under test: in a rigid-ion metal film the high-temperature phonon
# scattering rate of a layer is proportional to its mean-square displacement
# u2 = 3 T / (M theta^2) per Cartesian component. A lower surface Debye
# temperature theta_s therefore raises the film resistivity, between a
# parallel-conduction lower bound and an average-rate upper bound.
# Symbols: T temperature, M ion mass, theta Debye temperature, k_f Fermi
# wave number, q momentum transfer, gamma transport rate, w normal speed.
# Hartree atomic units with k_B = 1, unless a printed unit says otherwise.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import expit

hartree = sc.physical_constants["Hartree energy"][0]
bohr = sc.physical_constants["Bohr radius"][0]
kelvin = sc.k / hartree
rho_unit = sc.hbar * bohr / sc.e**2 * 1e8      # microohm cm per atomic unit

r_s, mass = 3.0, 1.0e5
theta_b, theta_s = 300 * kelvin, 200 * kelvin
temp = 400 * kelvin
n_layers = 20
density = 3 / (4 * np.pi * r_s**3)
k_f = (3 * np.pi**2 * density) ** (1 / 3)
screen2 = 4 * k_f / np.pi
spacing = density ** (-1 / 3)
thickness = n_layers * spacing


def ion_potential(q):
    return -4 * np.pi / (q**2 + screen2)


def u2_classical(theta, t):
    return 3 * t / (mass * theta**2)


def rate_closed(u2):
    y = 4 * k_f**2
    integral = 0.5 * (4 * np.pi) ** 2 * (
        y - 2 * screen2 * np.log1p(y / screen2)
        + screen2 - screen2**2 / (y + screen2))
    return density * u2 * integral / (4 * np.pi * k_f**3)


def gauss(a, b, n):
    x, wt = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * wt


u2_b, u2_s = u2_classical(theta_b, temp), u2_classical(theta_s, temp)
gamma_b, gamma_s = rate_closed(u2_b), rate_closed(u2_s)

# Golden rule from its definition, with a narrow Gaussian for the delta.
width = 0.002
k_out, wk = gauss(k_f - 0.026, k_f + 0.026, 100)
cosine, wc = gauss(-1, 1, 60)
kk, cc = np.meshgrid(k_out, cosine, indexing="ij")
q2 = k_f**2 + kk**2 - 2 * k_f * kk * cc
delta = np.exp(-0.5 * ((kk**2 - k_f**2) / (2 * width)) ** 2)
delta /= width * np.sqrt(2 * np.pi)
integrand = kk**2 * ion_potential(np.sqrt(q2))**2 * q2 * (1 - cc) * delta
gamma_direct = (2 * np.pi * density * u2_b / (2 * np.pi) ** 2
                * np.einsum("i,j,ij->", wk, wc, integrand))
assert abs(gamma_direct / gamma_b - 1) < 1e-3   # finite delta width

# Random independent displacements: diffuse intensity of a layered film.
rng = np.random.default_rng(7)
layer_u2 = np.array([u2_s] + [u2_b] * 10 + [u2_s])
q_test = 1.5 * k_f
shift = rng.normal(size=(200000, 12)) * np.sqrt(layer_u2)
phase = q_test * (0.6 * spacing * np.arange(12) + shift)
amplitude = np.exp(-1j * phase).sum(axis=1)
diffuse_mc = np.mean(abs(amplitude) ** 2) - abs(amplitude.mean()) ** 2
diffuse_formula = np.sum(1 - np.exp(-q_test**2 * layer_u2))
assert abs(diffuse_mc / diffuse_formula - 1) < 0.02   # sampling noise
small = 0.05 * shift
amplitude = np.exp(-1j * (phase - q_test * shift + q_test * small)).sum(axis=1)
one_phonon_mc = np.mean(abs(amplitude - amplitude.mean()) ** 2)
one_phonon = q_test**2 * np.sum(0.05**2 * layer_u2)
assert abs(one_phonon_mc / one_phonon - 1) < 0.02

# Thermal oscillator: explicit level sum against the coth law.
levels = np.arange(400)
for x in (0.3, 1.0, 3.0):
    weight = np.exp(-x * levels)
    mean_level = np.sum((levels + 0.5) * weight) / weight.sum()
    assert abs(mean_level - 0.5 / np.tanh(x / 2)) < 1e-10


# Debye averages: full displacement and its resistive part.
def u2_full(theta, t):
    def f(o):
        return 3 * o**2 / theta**3 / (2 * mass * o * np.tanh(o / (2 * t)))
    return quad(f, 0, theta, epsabs=0, epsrel=1e-10)[0]


def u2_transport(theta, t):
    def f(o):
        occupation_product = 1 / (4 * np.sinh(o / (2 * t)) ** 2)
        return 3 * o**2 / theta**3 * occupation_product / (mass * t)
    return quad(f, 0, theta, epsabs=0, epsrel=1e-10)[0]


for theta in (theta_b, theta_s):
    for t in (temp, 2 * temp):
        x = theta / t
        base = u2_classical(theta, t)
        assert abs(u2_full(theta, t) / base - 1 - x**2 / 36) < x**4 / 1000
        assert abs(u2_transport(theta, t) / base - 1 + x**2 / 36) < x**4 / 1000

for omega in (0.2, 1.0, 3.0):                    # energies in units of T
    fermi = quad(lambda e: expit(-e) * expit(e + omega), -45, 45,
                 epsabs=1e-11, limit=200)[0]
    occupation = 1 / np.expm1(omega)
    assert abs(fermi - omega * (occupation + 1)) < 1e-8


# Multiphonon diffuse rate for independent ions.
def rate_diffuse(u2):
    def f(q):
        return q**3 * ion_potential(q) ** 2 * -np.expm1(-q**2 * u2)
    return density / (4 * np.pi * k_f**3) * quad(f, 0, 2 * k_f)[0]


assert abs(rate_diffuse(1e-5) / rate_closed(1e-5) - 1) < 1e-4
diffuse_b, diffuse_s = rate_diffuse(u2_b), rate_diffuse(u2_s)
assert 1 < diffuse_s / diffuse_b < gamma_s / gamma_b


# Film transport: mean response along a specularly reflected trajectory.
def mean_response(w, g_b, g_s):
    inner = thickness - 2 * spacing
    t_b, t_s = 1 / g_b, 1 / g_s
    coths = (1 / np.tanh(spacing * g_s / w)
             + 1 / np.tanh(inner * g_b / (2 * w)))
    total = inner * t_b + 2 * spacing * t_s - 2 * w * (t_b - t_s)**2 / coths
    return total / thickness


def trajectory_response(w, g_b, g_s, steps=60):
    profile = np.full(n_layers, g_b)
    profile[[0, -1]] = g_s
    rates = np.repeat(np.concatenate([profile, profile[::-1]]), steps)
    h = spacing / steps
    damp = (1 - h * rates / (2 * w)) / (1 + h * rates / (2 * w))
    gain = (h / w) / (1 + h * rates / (2 * w))
    end = 0.0
    for a, b in zip(damp, gain):
        end = a * end + b
    value = end / (1 - np.prod(damp))
    total = 0.0
    for a, b in zip(damp, gain):
        new = a * value + b
        total += 0.5 * (value + new)
        value = new
    return total / len(rates)


fraction = 2 / n_layers
for mu in (0.05, 0.2, 0.5, 1.0):
    numeric = trajectory_response(mu * k_f, gamma_b, gamma_s)
    formula = mean_response(mu * k_f, gamma_b, gamma_s)
    assert abs(numeric / formula - 1) < 1e-4
    mean_rate = (1 - fraction) * gamma_b + fraction * gamma_s
    mean_time = (1 - fraction) / gamma_b + fraction / gamma_s
    assert 1 / mean_rate < numeric < mean_time


def film_ratio(g_b, g_s, speed):
    def f(mu):
        return 1.5 * (1 - mu**2) * mean_response(mu * speed, g_b, g_s)
    return 1 / (g_b * quad(f, 0, 1, limit=300)[0])


rate_ratio = (theta_b / theta_s) ** 2
upper = 1 + fraction * (rate_ratio - 1)
lower = 1 / (1 - fraction + fraction / rate_ratio)
ratio_400 = film_ratio(gamma_b, gamma_s, k_f)
ratio_800 = film_ratio(2 * gamma_b, 2 * gamma_s, k_f)
assert 1 < lower < ratio_800 < ratio_400 < upper
assert abs(film_ratio(gamma_b, gamma_s, 1e4 * k_f) - upper) < 1e-3
assert abs(film_ratio(gamma_b, gamma_s, 1e-4 * k_f) - lower) < 1e-3

# Harmonic slab with correlated displacements; spring unit 1, T = 1.
# Outer layers are tethered to rigid supports by springs of strength 0.5.
slab_layers = 6


def slab_inverse(qx, qy, soft):
    in_plane = np.ones(slab_layers)
    in_plane[[0, -1]] = soft
    bonds = np.ones(slab_layers - 1)
    bonds[[0, -1]] = soft
    fixed = np.zeros((slab_layers, slab_layers))
    for i, b in enumerate(bonds):
        fixed[i:i + 2, i:i + 2] += b * np.array([[1, -1], [-1, 1]])
    fixed[0, 0] += 0.5
    fixed[-1, -1] += 0.5
    wave = 2 * (2 - np.cos(qx * spacing) - np.cos(qy * spacing))
    matrix = fixed + wave[:, None, None] * np.diag(in_plane)
    return np.linalg.inv(matrix)


def structure(qx, qy, qz, soft):
    inverse = slab_inverse(qx, qy, soft)
    ph = np.exp(1j * np.outer(qz * spacing, np.arange(slab_layers)))
    right = np.einsum("nij,nj->ni", inverse, ph)
    return np.sum(ph.conj() * right, axis=1).real / slab_layers


mesh = (np.arange(48) + 0.5) * 2 * np.pi / (48 * spacing)
mx, my = [m.ravel() for m in np.meshgrid(mesh, mesh)]
soft_factor = 0.5
inv_ref = slab_inverse(mx, my, 1.0)
inv_soft = slab_inverse(mx, my, soft_factor)
assert np.linalg.eigvalsh(inv_soft - inv_ref).min() > -1e-10
layer_ref = np.diagonal(inv_ref.mean(axis=0))
layer_soft = np.diagonal(inv_soft.mean(axis=0))
zone_average = np.mean([
    structure(mx, my, np.full(mx.size, 2 * np.pi * j / (8 * spacing)),
              soft_factor).mean() for j in range(8)])
assert abs(zone_average / layer_soft.mean() - 1) < 1e-10


def correlated_average(n):
    q, wq = gauss(0, 2 * k_f, n)
    c, wcos = gauss(0, 1, n)
    p, wp = gauss(0, np.pi / 2, n)
    q3, c3, p3 = [v.ravel() for v in np.meshgrid(q, c, p, indexing="ij")]
    wt = np.einsum("i,j,k->ijk", wq, wcos, wp).ravel()
    side = q3 * np.sqrt(1 - c3**2)
    wt = wt * q3**3 * ion_potential(q3) ** 2 * side**2
    args = (side * np.cos(p3), side * np.sin(p3), q3 * c3)
    s_ref = structure(*args, 1.0)
    s_soft = structure(*args, soft_factor)
    assert np.all(s_soft >= s_ref - 1e-10)
    return np.array([wt @ s_ref, wt @ s_soft]) / wt.sum()


coarse, fine = correlated_average(24), correlated_average(34)
assert np.all(abs(coarse / fine - 1) < 0.01)     # quadrature convergence
independent_increase = layer_soft.mean() / layer_ref.mean()
correlated_increase = fine[1] / fine[0]
assert independent_increase > 1 and correlated_increase > 1

rho_b = gamma_b / density * rho_unit
quantum_ratio = u2_transport(theta_s, temp) / u2_transport(theta_b, temp)


def show(label, value, unit="", fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Electron radius r_s", r_s, "bohr", ".1f")
show("Ion mass", mass, "electron masses", ".0f")
show("Bulk Debye temperature", theta_b / kelvin, "K", ".0f")
show("Surface Debye temperature", theta_s / kelvin, "K", ".0f")
show("Temperature", temp / kelvin, "K", ".0f")
show("Number of layers", n_layers, "", "d")
show("Soft surface fraction", fraction)
show("Electron density", density, "bohr^-3", ".6f")
show("Fermi wave number", k_f, "bohr^-1")
show("Squared screening wave number", screen2, "bohr^-2")
show("Layer spacing", spacing, "bohr")
show("Film thickness", thickness, "bohr", ".2f")
show("Bulk classical u_x^2", u2_b, "bohr^2", ".5f")
show("Surface classical u_x^2", u2_s, "bohr^2", ".5f")
show("Bulk full quantum u_x^2", u2_full(theta_b, temp), "bohr^2", ".5f")
show("Bulk transport u_x^2", u2_transport(theta_b, temp), "bohr^2", ".5f")
show("Surface full quantum u_x^2", u2_full(theta_s, temp), "bohr^2", ".5f")
show("Surface transport u_x^2", u2_transport(theta_s, temp), "bohr^2", ".5f")
show("Bulk scattering rate", gamma_b, "hartree/hbar", ".6f")
show("Golden-rule integral, bulk rate", gamma_direct, "hartree/hbar", ".6f")
show("Surface scattering rate", gamma_s, "hartree/hbar", ".6f")
show("Surface/bulk rate, classical one-phonon", gamma_s / gamma_b)
show("Surface/bulk rate, quantum one-phonon", quantum_ratio)
show("Surface/bulk rate, classical multiphonon", diffuse_s / diffuse_b)
show("Largest q^2 u_x^2, bulk", 4 * k_f**2 * u2_b)
show("Largest q^2 u_x^2, surface", 4 * k_f**2 * u2_s)
show("Bulk mean free path at 400 K", k_f / gamma_b, "bohr", ".1f")
show("Bulk mean free path at 800 K", k_f / (2 * gamma_b), "bohr", ".1f")
show("Bulk resistivity at 400 K", gamma_b / density, "atomic units")
show("Bulk resistivity at 400 K, converted", rho_b, "microohm cm", ".3f")
show("Film resistivity at 400 K", rho_b * ratio_400, "microohm cm", ".3f")
show("Film/bulk resistivity, lower bound", lower)
show("Film/bulk resistivity at 400 K", ratio_400)
show("Film/bulk resistivity at 800 K", ratio_800)
show("Film/bulk resistivity, upper bound", upper)
show("Spring slab: number of layers", slab_layers, "", "d")
show("Spring slab: surface spring factor", soft_factor, "", ".2f")
show("Spring slab: outer u^2 before softening", layer_ref[0], "T/spring")
show("Spring slab: outer u^2 after softening", layer_soft[0], "T/spring")
show("Spring slab: middle u^2 before softening", layer_ref[2], "T/spring")
show("Spring slab: middle u^2 after softening", layer_soft[2], "T/spring")
show("Spring slab: outer Debye temperature after/before",
     np.sqrt(layer_ref[0] / layer_soft[0]))
show("Spring slab: rate increase, independent ions", independent_increase)
show("Spring slab: rate increase, correlated ions", correlated_increase)
show("Spring slab: correlated/independent rate before softening",
     fine[0] / layer_ref.mean())
show("Spring slab: correlated/independent rate after softening",
     fine[1] / layer_soft.mean())
print("ALL CHECKS PASSED")
```

Printed output:

```
Electron radius r_s: 3.0 bohr
Ion mass: 100000 electron masses
Bulk Debye temperature: 300 K
Surface Debye temperature: 200 K
Temperature: 400 K
Number of layers: 20
Soft surface fraction: 0.1000
Electron density: 0.008842 bohr^-3
Fermi wave number: 0.6397 bohr^-1
Squared screening wave number: 0.8145 bohr^-2
Layer spacing: 4.8360 bohr
Film thickness: 96.72 bohr
Bulk classical u_x^2: 0.04210 bohr^2
Surface classical u_x^2: 0.09473 bohr^2
Bulk full quantum u_x^2: 0.04276 bohr^2
Bulk transport u_x^2: 0.04146 bohr^2
Surface full quantum u_x^2: 0.09539 bohr^2
Surface transport u_x^2: 0.09408 bohr^2
Bulk scattering rate: 0.003448 hartree/hbar
Golden-rule integral, bulk rate: 0.003448 hartree/hbar
Surface scattering rate: 0.007758 hartree/hbar
Surface/bulk rate, classical one-phonon: 2.2500
Surface/bulk rate, quantum one-phonon: 2.2694
Surface/bulk rate, classical multiphonon: 2.1871
Largest q^2 u_x^2, bulk: 0.0689
Largest q^2 u_x^2, surface: 0.1551
Bulk mean free path at 400 K: 185.5 bohr
Bulk mean free path at 800 K: 92.8 bohr
Bulk resistivity at 400 K: 0.3899 atomic units
Bulk resistivity at 400 K, converted: 8.477 microohm cm
Film resistivity at 400 K: 9.461 microohm cm
Film/bulk resistivity, lower bound: 1.0588
Film/bulk resistivity at 400 K: 1.1161
Film/bulk resistivity at 800 K: 1.1088
Film/bulk resistivity, upper bound: 1.1250
Spring slab: number of layers: 6
Spring slab: surface spring factor: 0.50
Spring slab: outer u^2 before softening: 0.2463 T/spring
Spring slab: outer u^2 after softening: 0.4060 T/spring
Spring slab: middle u^2 before softening: 0.2406 T/spring
Spring slab: middle u^2 after softening: 0.2473 T/spring
Spring slab: outer Debye temperature after/before: 0.7788
Spring slab: rate increase, independent ions: 1.2657
Spring slab: rate increase, correlated ions: 1.2725
Spring slab: correlated/independent rate before softening: 0.8558
Spring slab: correlated/independent rate after softening: 0.8604
ALL CHECKS PASSED
```
